# Strain and depolarisation tensor of a buried dilational ellipsoid: a program that tests the result

```python
"""Dilational ellipsoidal inclusion in a matched infinite isotropic solid.

Result under test: the total strain inside is uniform and equals
    e_ij = kappa * misfit * N_ij,   kappa = (1 + nu)/(1 - nu),
where N is the depolarisation tensor (trace 1), diagonal on the principal axes:
    N_i = (a1 a2 a3 / 2) * integral_0^inf ds / [(a_i^2 + s) * D(s)],
    D(s) = sqrt((a1^2 + s)(a2^2 + s)(a3^2 + s)).
Symbols: nu Poisson ratio; misfit = stress-free linear strain of the inclusion
relative to the matrix lattice; a_i semi-axes. Elastic strain = total - misfit.
The example is a flat dot of the InAs-in-GaAs kind with rough typical inputs.
"""
import numpy as np
from scipy import constants as const
from scipy.special import elliprd


def sphere_grid(n_polar, n_azimuth):
    """Unit vectors and weights (sum 4 pi) for integration over directions."""
    c, wc = np.polynomial.legendre.leggauss(n_polar)
    f = 2 * np.pi * (np.arange(n_azimuth) + 0.5) / n_azimuth
    C, F = np.meshgrid(c, f, indexing="ij")
    S = np.sqrt(1 - C**2)
    unit = np.stack([S * np.cos(F), S * np.sin(F), C], axis=-1).reshape(-1, 3)
    weight = np.repeat(wc, n_azimuth) * 2 * np.pi / n_azimuth
    return unit, weight


def depolarisation(axes):
    """The s-integral for N_i, written with Carlson's R_D function."""
    a = np.array(axes, float)
    a = a / np.prod(a) ** (1 / 3)
    q = a**2
    return np.array([elliprd(q[1], q[2], q[0]), elliprd(q[0], q[2], q[1]),
                     elliprd(q[0], q[1], q[2])]) / 3


def ellipsoid_surface(axes, n_polar=120, n_azimuth=240):
    """Surface points and outward vector area elements."""
    a = np.array(axes, float)
    unit, weight = sphere_grid(n_polar, n_azimuth)
    return unit * a, np.prod(a) * unit / a * weight[:, None]


def cube_surface(n=40):
    """Cube with faces at +-1."""
    g, w = np.polynomial.legendre.leggauss(n)
    A, B = np.meshgrid(g, g, indexing="ij")
    W = np.outer(w, w).ravel()
    points, areas = [], []
    for k in range(3):
        for side in (-1.0, 1.0):
            p = np.zeros((n * n, 3))
            d = np.zeros((n * n, 3))
            p[:, k] = side
            p[:, (k + 1) % 3] = A.ravel()
            p[:, (k + 2) % 3] = B.ravel()
            d[:, k] = side * W
            points.append(p)
            areas.append(d)
    return np.vstack(points), np.vstack(areas)


def kelvin_displacement(x, surface, nu, misfit):
    """Point-force solution summed over the surface forces 3 K misfit n dS."""
    points, area = surface
    r = x - points
    d = np.linalg.norm(r, axis=1)
    force = 2 * (1 + nu) / (1 - 2 * nu) * misfit * area   # shear modulus = 1
    along = np.sum(r * force, axis=1)
    terms = (3 - 4 * nu) * force / d[:, None] + r * (along / d**3)[:, None]
    return terms.sum(axis=0) / (16 * np.pi * (1 - nu))


def kelvin_strain(x, surface, nu, misfit, h=1e-3):
    """Total strain by central differences of the displacement."""
    x = np.array(x, float)
    grad = np.zeros((3, 3))
    for k in range(3):
        step = np.zeros(3)
        step[k] = h
        grad[:, k] = (kelvin_displacement(x + step, surface, nu, misfit)
                      - kelvin_displacement(x - step, surface, nu, misfit)) / (2 * h)
    return (grad + grad.T) / 2


def potential_tensor(x, surface):
    """-(1/4 pi) second derivatives of the Newtonian potential of the body."""
    points, area = surface
    r = np.array(x, float) - points
    d = np.linalg.norm(r, axis=1)
    return -np.einsum("ni,nj->ij", area, r / d[:, None]**3) / (4 * np.pi)


def green_matrix(axes, cubic, n_polar=80, n_azimuth=64):
    """Diagonal strain inside an ellipsoid per unit diagonal eigenstress."""
    c11, c12, c44 = cubic
    unit, weight = sphere_grid(n_polar, n_azimuth)
    k = unit / np.array(axes, float)
    k = k / np.linalg.norm(k, axis=1)[:, None]
    acoustic = (c12 + c44) * np.einsum("ni,nj->nij", k, k)
    for i in range(3):
        acoustic[:, i, i] = c11 * k[:, i]**2 + c44 * (1 - k[:, i]**2)
    inverse = np.linalg.inv(acoustic)
    return np.einsum("n,ni,nij,nj->ij", weight, k, inverse, k) / (4 * np.pi)


def stiffness_block(cubic):
    c11, c12, _ = cubic
    return (c11 - c12) * np.eye(3) + c12 * np.ones((3, 3))


def general_total_strain(axes, matrix, dot, misfit, **grid):
    """Diagonal total strain when dot and matrix may differ and be cubic."""
    P = green_matrix(axes, matrix, **grid)
    Cm, Cd = stiffness_block(matrix), stiffness_block(dot)
    return np.linalg.solve(np.eye(3) - P @ (Cm - Cd), P @ Cd @ (misfit * np.ones(3)))


def valence_levels(strain, b, split_off):
    """Six p-like valence states with spin; zero = unstrained band top."""
    L = np.zeros((3, 3, 3), complex)
    for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
        L[i, j, k], L[i, k, j] = -1j, 1j
    pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
    H = -split_off / 3 * np.eye(6, dtype=complex)
    for i in range(3):
        H += -3 * b * strain[i] * np.kron(L[i] @ L[i] - 2 / 3 * np.eye(3), np.eye(2))
        H += split_off / 3 * np.kron(L[i], pauli[i])
    return np.linalg.eigvalsh(H)[::-1]


# ---------- inputs of the example (rough typical values) ----------
semi_axes = np.array([10.0, 10.0, 2.5])       # nm
misfit = 0.07
matrix_c = (119.0, 54.0, 59.0)                # GPa: C11, C12, C44
dot_c = (83.0, 45.0, 40.0)                    # GPa
gap_potential, shear_potential = -6.0, -1.8   # eV
split_off = 0.4                               # eV
electron_mass = 0.04                          # free-electron masses
expansion_difference = 1.5e-6                 # 1/K
varshni_slope, varshni_temp = 0.28e-3, 90.0   # eV/K, K
temperature = 300.0                           # K
surface_distance = 30.0                       # nm, dot centre to free surface
nu = matrix_c[1] / (matrix_c[0] + matrix_c[1])
kappa = (1 + nu) / (1 - nu)

# ---------- strain from point forces against the depolarisation formula ----------
test_axes = (3.0, 2.0, 1.0)
N_test = depolarisation(test_axes)
surface = ellipsoid_surface(test_axes)
inside_points = ([0.0, 0.0, 0.0], [0.6, -0.4, 0.2])
inside = [kelvin_strain(x, surface, nu, 1.0) for x in inside_points]
predicted = kappa * np.diag(N_test)
inside_error = max(np.abs(e - predicted).max() for e in inside)
assert inside_error < 1e-6
for other_nu in (0.0, 0.2, 0.45):
    e = kelvin_strain(inside_points[1], surface, other_nu, 1.0)
    assert np.allclose(e, (1 + other_nu) / (1 - other_nu) * np.diag(N_test), atol=1e-6)
outside_point = [2.5, 1.8, 1.5]
outside = kelvin_strain(outside_point, surface, nu, 1.0)
assert np.allclose(outside, kappa * potential_tensor(outside_point, surface), atol=1e-5)
assert abs(np.trace(outside)) < 1e-5 and np.abs(outside).max() > 0.02

# ---------- a cube keeps the trace but loses uniformity ----------
cube = cube_surface()
cube_centre = kelvin_strain([0, 0, 0], cube, nu, 1.0)
cube_off = kelvin_strain([0.5, 0, 0], cube, nu, 1.0)
assert abs(np.trace(cube_centre) - kappa) < 1e-5
assert abs(np.trace(cube_off) - kappa) < 1e-5
assert abs(cube_off[0, 0] - cube_centre[0, 0]) > 0.05

# ---------- depolarisation factors: direction average and special shapes ----------
unit, weight = sphere_grid(120, 120)
share = unit**2 / np.array(test_axes)**2
average = (weight[:, None] * share / share.sum(axis=1)[:, None]).sum(axis=0) / (4 * np.pi)
assert np.allclose(average, N_test, atol=1e-10)
assert np.allclose(depolarisation((1, 1, 1)), 1 / 3, atol=1e-12)
N = depolarisation(semi_axes)
ratio = semi_axes[0] / semi_axes[2]
root = np.sqrt(ratio**2 - 1)
N_closed = ratio**2 / root**2 * (1 - np.arcsin(root / ratio) / root)
assert abs(N[2] - N_closed) < 1e-12 and abs(N.sum() - 1) < 1e-12
thin = 1e-3
assert abs(depolarisation((1, 1, thin))[2] - (1 - np.pi * thin / 2)) < 5e-6

# ---------- tests of the cubic and unequal-stiffness solver ----------
lam = 2 * nu / (1 - 2 * nu)
isotropic = (lam + 2, lam, 1.0)               # shear modulus = 1
assert np.allclose(general_total_strain(test_axes, isotropic, isotropic, 1.0),
                   np.diag(inside[1]), atol=1e-6)
soft = (2.0, 1.0, 0.5)                        # isotropic, bulk modulus 4/3
sphere_strain = general_total_strain((1, 1, 1), isotropic, soft, 1.0)
assert np.allclose(sphere_strain, 4.0 / (4.0 + 4.0), atol=1e-10)  # 3Kd/(3Kd+4G)
plate = (1.0, 1.0, 0.01)
plate_cubic = general_total_strain(plate, matrix_c, matrix_c, 1.0,
                                   n_polar=400, n_azimuth=32)
# tolerance: departures from the plate limit are of the order of the aspect ratio
assert abs(plate_cubic[2] - kappa * depolarisation(plate)[2]) < 0.02 * kappa

# ---------- worked example ----------
total = kappa * misfit * N
elastic = total - misfit
trace = elastic.sum()
dot_surface = ellipsoid_surface(semi_axes)
direct = np.diag(kelvin_strain([2.0, 1.0, 0.3], dot_surface, nu, misfit))
assert np.allclose(direct, total, atol=1e-7)
assert abs((direct - misfit).sum() + 2 * misfit * (1 - 2 * nu) / (1 - nu)) < 1e-7


def heavy_hole_shift(e):
    return shear_potential * (e[0] - e[2])


def gap_shift(e):
    """Change of the conduction to heavy-hole band-edge gap."""
    return gap_potential * e.sum() - heavy_hole_shift(e)


levels = valence_levels(elastic, shear_potential, split_off)
assert np.allclose(levels[:2], heavy_hole_shift(elastic), atol=1e-10)
far = valence_levels(elastic, shear_potential, 400.0)
assert np.allclose(far[2:4], -heavy_hole_shift(elastic), atol=1e-3)  # order Q^2/split

# ---------- effects left out of the model ----------
cubic_elastic = general_total_strain(semi_axes, matrix_c, matrix_c, misfit) - misfit
soft_elastic = general_total_strain(semi_axes, matrix_c, dot_c, misfit) - misfit
finite_elastic = (1 + total) / (1 + misfit) - 1
height = 2 * semi_axes[2]
confinement = (const.hbar * np.pi / (height * 1e-9))**2 / (
    2 * electron_mass * const.m_e) / const.e
thermal_misfit = expansion_difference * temperature
thermal_gap = varshni_slope * temperature**2 / (temperature + varshni_temp)
far_field = [kelvin_strain([0, 0, z], dot_surface, nu, misfit, h=1e-2)[2, 2]
             for z in (surface_distance, 2 * surface_distance)]


def row(v, digits=5):
    return "  ".join(f"{x:.{digits}f}" for x in v)


print("TEST ELLIPSOID, semi-axes 3, 2, 1 (ratios only), misfit 1")
print("N1 N2 N3:", row(N_test))
print("kappa*N:", row(np.diag(predicted)))
print("point-force strain, centre:", row(np.diag(inside[0])))
print("point-force strain, (0.6,-0.4,0.2):", row(np.diag(inside[1])))
print(f"largest difference inside, all components: {inside_error:.1e}")
print("point-force strain outside, (2.5,1.8,1.5):", row(np.diag(outside)))
print("CUBE, half-edge 1, misfit 1")
print(f"e_xx at centre, at (0.5,0,0): {cube_centre[0,0]:.4f}  {cube_off[0,0]:.4f}")
print(f"trace at the same points: {np.trace(cube_centre):.4f}  {np.trace(cube_off):.4f}")
print("DOT INPUTS (rough typical values)")
print("semi-axes (nm):", row(semi_axes, 1))
print(f"misfit: {misfit:.3f}")
print("matrix C11 C12 C44 (GPa):", row(matrix_c, 0))
print("dot C11 C12 C44 (GPa):", row(dot_c, 0))
print(f"gap and shear potentials a_g, b (eV): {gap_potential:.1f}  {shear_potential:.1f}")
print(f"split-off energy (eV): {split_off:.2f}")
print("DOT RESULTS")
print(f"Poisson ratio: {nu:.4f}   kappa: {kappa:.4f}")
print("N_x N_y N_z:", row(N))
print("total strain xx yy zz:", row(total))
print(f"trace of total strain: {total.sum():.5f}")
print("elastic strain xx yy zz:", row(elastic))
print(f"trace of elastic strain: {trace:.5f}")
print(f"hydrostatic gap change (eV): {gap_potential*trace:.3f}")
print(f"heavy-hole edge shift (eV): {heavy_hole_shift(elastic):.3f}")
print(f"electron to heavy-hole gap change (eV): {gap_shift(elastic):.3f}")
print(f"heavy-light splitting, no split-off coupling (eV): {2*heavy_hole_shift(elastic):.3f}")
print("LEFT OUT OF THE MODEL")
print(f"heavy-light splitting with split-off coupling (eV): {levels[0]-levels[2]:.3f}")
print("elastic strain, cubic, equal stiffness:", row(cubic_elastic))
print(f"gap change, cubic, equal stiffness (eV): {gap_shift(cubic_elastic):.3f}")
print("elastic strain, cubic, softer dot:", row(soft_elastic))
print(f"gap change, cubic, softer dot (eV): {gap_shift(soft_elastic):.3f}")
print(f"gap change, strain referred to dot lattice (eV): {gap_shift(finite_elastic):.3f}")
print(f"gap change with misfit cut by 10% by mixing (eV): {gap_shift(0.9*elastic):.3f}")
print(f"electron mass for confinement (m_e): {electron_mass:.2f}; height (nm): {height:.1f}")
print(f"infinite-wall vertical confinement (eV): {confinement:.2f}")
print(f"expansion difference (1/K): {expansion_difference:.1e}; T (K): {temperature:.0f}")
print(f"thermal change of misfit, 0 K to T: {thermal_misfit:.1e}")
print(f"Varshni inputs (meV/K, K): {1e3*varshni_slope:.2f}  {varshni_temp:.0f}")
print(f"thermal gap narrowing, 0 K to T (eV): {thermal_gap:.3f}")
print(f"e_zz on axis at {surface_distance:.0f} nm and {2*surface_distance:.0f} nm: "
      f"{far_field[0]:.2e}  {far_field[1]:.2e}")
print("OK")
```

Output:

```
TEST ELLIPSOID, semi-axes 3, 2, 1 (ratios only), misfit 1
N1 N2 N3: 0.15630  0.26715  0.57655
kappa*N: 0.29815  0.50961  1.09980
point-force strain, centre: 0.29815  0.50961  1.09980
point-force strain, (0.6,-0.4,0.2): 0.29815  0.50961  1.09980
largest difference inside, all components: 3.8e-11
point-force strain outside, (2.5,1.8,1.5): -0.00409  0.00793  -0.00384
CUBE, half-edge 1, misfit 1
e_xx at centre, at (0.5,0,0): 0.6359  0.7530
trace at the same points: 1.9076  1.9076
DOT INPUTS (rough typical values)
semi-axes (nm): 10.0  10.0  2.5
misfit: 0.070
matrix C11 C12 C44 (GPa): 119  54  59
dot C11 C12 C44 (GPa): 83  45  40
gap and shear potentials a_g, b (eV): -6.0  -1.8
split-off energy (eV): 0.40
DOT RESULTS
Poisson ratio: 0.3121   kappa: 1.9076
N_x N_y N_z: 0.14818  0.14818  0.70364
total strain xx yy zz: 0.01979  0.01979  0.09396
trace of total strain: 0.13353
elastic strain xx yy zz: -0.05021  -0.05021  0.02396
trace of elastic strain: -0.07647
hydrostatic gap change (eV): 0.459
heavy-hole edge shift (eV): 0.134
electron to heavy-hole gap change (eV): 0.325
heavy-light splitting, no split-off coupling (eV): 0.267
LEFT OUT OF THE MODEL
heavy-light splitting with split-off coupling (eV): 0.169
elastic strain, cubic, equal stiffness: -0.05545  -0.05545  0.02300
gap change, cubic, equal stiffness (eV): 0.386
elastic strain, cubic, softer dot: -0.06029  -0.06029  0.02764
gap change, cubic, softer dot (eV): 0.399
gap change, strain referred to dot lattice (eV): 0.304
gap change with misfit cut by 10% by mixing (eV): 0.293
electron mass for confinement (m_e): 0.04; height (nm): 5.0
infinite-wall vertical confinement (eV): 0.38
expansion difference (1/K): 1.5e-06; T (K): 300
thermal change of misfit, 0 K to T: 4.5e-04
Varshni inputs (meV/K, K): 0.28  90
thermal gap narrowing, 0 K to T (eV): 0.065
e_zz on axis at 30 nm and 60 nm: -7.32e-04  -9.99e-05
OK
```
